# Schrieffer–Wolff transformation of a single-level dot with two leads: a program that tests the result

```python
"""
Schrieffer-Wolff transformation of a single-level dot with leads L and R.

Result under test, on the space with one electron on the dot:
  H_eff = const + sum J_ab S.s_ab + sum W_ab c+_a c_b
  J_ab = 2 V_a V_b^* (A + B),   W_ab = V_a V_b^* (A - B) / 2
  A = mean of 1/(e - ed) and B = mean of 1/(ed + U - e) over the two lead energies
At one common energy J has rank one; at the Fermi level W = 0 for ed = -U/2.

Symbols: e lead energies from the Fermi level, V couplings, ed dot level,
U repulsion, S dot spin, s_ab = c+_a (sigma/2) c_b.
Small test models use arbitrary energy units; the worked example uses meV.
"""
import numpy as np
from scipy.integrate import quad
from scipy import constants as const

PAULI = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]


def annihilators(n_modes):
    """Jordan-Wigner matrices, grouped in (up, down) pairs per orbital."""
    lower, sign = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.])
    ops = []
    for m in range(n_modes):
        op = np.eye(1)
        for j in range(n_modes):
            op = np.kron(op, sign if j < m else lower if j == m else np.eye(2))
        ops.append(op)
    return [ops[i:i + 2] for i in range(0, n_modes, 2)]


def bilinear(left, right, matrix):
    return sum(matrix[s, t] * left[s].T @ right[t]
               for s in range(2) for t in range(2) if matrix[s, t] != 0)


def number(orbital):
    return bilinear(orbital, orbital, np.eye(2))


def hopping(leads, dot, V):
    X = sum(V[a] * bilinear(leads[a], dot, np.eye(2)) for a in range(2))
    return X + X.conj().T


def spin_blocks(H, leads, dot):
    """Triplet and singlet lead matrices for one lead and one dot electron."""
    vac = np.zeros(len(H))
    vac[0] = 1
    trip = np.array([c[0].T @ dot[0].T @ vac for c in leads])
    sing = np.array([(c[0].T @ dot[1].T - c[1].T @ dot[0].T) @ vac
                     for c in leads]) / np.sqrt(2)
    alone = dot[0].T @ vac
    return trip @ H @ trip.T, sing @ H @ sing.T, (alone @ H @ alone).real


def formula(e, V, ed, U):
    e, V = np.asarray(e, float), np.asarray(V)
    hole, part = 1 / (e - ed), 1 / (ed + U - e)
    A = (hole[:, None] + hole[None, :]) / 2
    B = (part[:, None] + part[None, :]) / 2
    VV = np.outer(V, V.conj())
    return 2 * VV * (A + B), VV * (A - B) / 2


# ---------- the dot with one orbital in each lead ----------
orbs = annihilators(6)
leads, dot = orbs[:2], orbs[2]
n_dot = np.diag(number(dot)).round().astype(int)
n_all = n_dot + sum(np.diag(number(c)).round().astype(int) for c in leads)
n_up, n_dn = dot[0].T @ dot[0], dot[1].T @ dot[1]
one = np.eye(64)


def bare(e, ed, U):
    return (sum(e[a] * number(leads[a]) for a in range(2))
            + ed * number(dot) + U * n_up @ n_dn)


# Commutator against the final operator, in the whole Fock space
e, V, ed, U = [0.13, -0.21], np.array([0.11, 0.07 * np.exp(0.6j)]), -0.8, 2.0
H0, HV = bare(e, ed, U), hopping(leads, dot, V)
X = sum(V[a] * ((one - n_other) / (e[a] - ed) + n_other / (e[a] - ed - U))
        @ leads[a][s].T @ dot[s]
        for a in range(2) for s, n_other in ((0, n_dn), (1, n_up)))
gen = X - X.conj().T
generator_error = np.abs(gen @ H0 - H0 @ gen + HV).max()
assert generator_error < 1e-12
H2 = (gen @ HV - HV @ gen) / 2
P = np.diag((n_dot == 1).astype(float))
assert np.abs((one - P) @ H2 @ P).max() < 1e-12
J, W = formula(e, V, ed, U)
target = -sum(abs(V[a])**2 / (e[a] - ed) for a in range(2)) * one
for a in range(2):
    for b in range(2):
        target = target + W[a, b] * bilinear(leads[a], leads[b], np.eye(2))
        for sig in PAULI:
            target = target + J[a, b] * (bilinear(leads[a], leads[b], sig / 2)
                                         @ bilinear(dot, dot, sig / 2))
operator_error = np.abs(P @ (H2 - target) @ P).max()
assert operator_error < 1e-12

# The exchange matrix is not of rank one when h differs between the leads
T2, S2, shift = spin_blocks(H2, leads, dot)
J_from_commutator = T2 - S2
h = [1 / (x - ed) + 1 / (ed + U - x) for x in e]
det_measured = np.linalg.det(J_from_commutator).real
det_formula = -abs(V[0] * V[1])**2 * (h[0] - h[1])**2
assert abs(det_measured - det_formula) < 1e-6 * abs(det_formula)


def canonical(H, n_total):
    """Exact effective Hamiltonian for a singly occupied dot."""
    sector = np.flatnonzero(n_all == n_total)
    inside = np.flatnonzero(n_dot[sector] == 1)
    E, vec = np.linalg.eigh(H[np.ix_(sector, sector)])
    k = len(inside)
    u, sv, vh = np.linalg.svd(vec[inside, :k])
    assert sv.min() > 0.9
    q = u @ vh
    out = np.zeros_like(H, dtype=complex)
    where = sector[inside]
    out[np.ix_(where, where)] = (q * E[:k]) @ q.conj().T
    return out


def exact_JW(e, V, ed, U):
    H = bare(e, ed, U) + hopping(leads, dot, V)
    alone = spin_blocks(canonical(H, 1), leads, dot)[2]
    T, S, _ = spin_blocks(canonical(H, 2), leads, dot)
    return T - S, (3 * T + S) / 4 - np.diag(e) - alone * np.eye(2)


# Errors of the formulas must fall as the fourth power of the coupling
V_small = np.array([0.036, 0.024 * np.exp(0.6j)])
err = []
for scale in (1.0, 0.5):
    Jx, Wx = exact_JW(e, scale * V_small, ed, U)
    Jf, Wf = formula(e, scale * V_small, ed, U)
    err.append([np.linalg.norm(Jx - Jf), np.linalg.norm(Wx - Wf)])
ratio_J, ratio_W = np.array(err[0]) / np.array(err[1])
assert 14.5 < ratio_J < 17.5 and 14.5 < ratio_W < 17.5

# Symmetric point at the Fermi level: rank one, and no W at second order
Jsym, Wsym = exact_JW([0., 0.], V_small, -U / 2, U)
Jhalf, Whalf = exact_JW([0., 0.], V_small / 2, -U / 2, U)
sv_sym = np.linalg.svd(Jsym, compute_uv=False)
assert sv_sym[1] < 1e-9 * sv_sym[0]
fall_J = np.linalg.norm(Jsym) / np.linalg.norm(Jhalf)
fall_W = np.linalg.norm(Wsym) / np.linalg.norm(Whalf)
assert 3.8 < fall_J < 4.1 and 14.5 < fall_W < 17.5

# Weight of the charge states in the exact ground state, L empty and R full
gap = 0.3
H = bare([gap, -gap], ed, U) + hopping(leads, dot, V_small)
sector = np.flatnonzero(n_all == 3)
ground = np.linalg.eigh(H[np.ix_(sector, sector)])[1][:, 0]
weight = np.sum(np.abs(ground[n_dot[sector] != 1])**2)
weight_formula = (abs(V_small[0])**2 / (gap - ed)**2
                  + abs(V_small[1])**2 / (ed + U + gap)**2)
assert abs(weight / weight_formula - 1) < 0.03


# ---------- a second, empty dot level with Hund exchange K ----------
def second_level(V2, e2, U, K):
    """Added J and W; e2 is the upper level, interaction U n(n-1)/2 - K S.S2."""
    to_triplet, to_singlet = e2 + U - K / 4, e2 + U + 3 * K / 4
    VV = np.outer(V2, np.conj(V2))
    return (-VV * (1 / to_triplet - 1 / to_singlet),
            -VV * (3 / to_triplet + 1 / to_singlet) / 4)


orb8 = annihilators(8)
lead8, low, upper = orb8[:2], orb8[2], orb8[3]
V1, V2 = np.array([0.10, 0.07]), np.array([0.08, -0.09])
ed2, e2, K = -0.9, -0.3, 0.2
n_low, n_upp = number(low), number(upper)
n_both = n_low + n_upp
H0 = (ed2 * n_low + e2 * n_upp + U * n_both @ (n_both - np.eye(256)) / 2
      - K * sum(bilinear(low, low, s / 2) @ bilinear(upper, upper, s / 2)
                for s in PAULI))
HV = hopping(lead8, low, V1) + hopping(lead8, upper, V2)
count = np.diag(n_both + number(lead8[0]) + number(lead8[1])).real.round()
ground_orbital = ((np.diag(n_low).real.round() == 1)
                  & (np.diag(n_upp).real.round() == 0))
second = np.zeros((256, 256), complex)
for n_total in (1, 2):
    p = np.flatnonzero((count == n_total) & ground_orbital)
    q = np.flatnonzero((count == n_total) & ~ground_orbital)
    resolvent = ed2 * np.eye(len(q)) - H0[np.ix_(q, q)]
    second[np.ix_(p, p)] = HV[np.ix_(p, q)] @ np.linalg.solve(
        resolvent, HV[np.ix_(q, p)])
T, S, alone = spin_blocks(second, lead8, low)
J1, W1 = formula([0, 0], V1, ed2, U)
J2, W2 = second_level(V2, e2, U, K)
assert np.abs(T - S - J1 - J2).max() < 1e-12
assert np.abs((3 * T + S) / 4 - alone * np.eye(2) - W1 - W2).max() < 1e-12
sv_two = np.linalg.svd(T - S, compute_uv=False)
assert sv_two[1] > 1e-3 * sv_two[0]

# ---------- coefficient of the Kondo logarithm ----------
# Exchange of unit strength; scattering k -> k2 through empty p or filled q
k_orb, k2_orb, p_orb, q_orb = orb8
e_p, e_q = 0.7, 0.4
Vex = np.zeros((512, 512), complex)
for a in (k_orb, k2_orb):
    for b in (p_orb, q_orb):
        for s in PAULI:
            hop = bilinear(a, b, s / 2)
            Vex += np.kron(hop + hop.conj().T, s / 2)
energy = np.kron(np.diag(e_p * number(p_orb) - e_q * number(q_orb)), np.ones(2))
vac = np.zeros(256)
vac[0] = 1
start = q_orb[0].T @ q_orb[1].T @ k_orb[1].T @ vac
initial = np.kron(start, [1, 0])
final = np.kron(k2_orb[0].T @ k_orb[1] @ start, [0, 1])
step = Vex @ initial
used = np.abs(step) > 1e-14
step[used] /= (-2 * e_q - energy[used])
amplitude = (final @ Vex @ step).real
# the first-order spin-flip amplitude of S.s is 1/2
assert abs(amplitude / 0.5 - (1 / e_p + 1 / e_q) / 2) < 1e-12

# ---------- worked example, meV ----------
U, gL, gR, temp = 2.0, 0.15, 0.05, 0.3
kT = const.k * temp / const.e * 1e3
v = np.sqrt(np.array([gL, gR]) / (2 * np.pi))   # sqrt(density) times V
ed = -U / 2
j, w = formula([0, 0], v, ed, U)
eig, modes = np.linalg.eigh(j)
mode = modes[:, 1] * np.sign(modes[0, 1])
assert np.allclose(mode, v / np.linalg.norm(v)) and abs(eig[0]) < 1e-12
assert np.isclose(eig[1], np.trace(j)) and np.abs(w).max() < 1e-14

print("SMALL TEST MODELS (arbitrary energy units)")
print(f"generator condition, largest error: {generator_error:.1e}")
print(f"commutator minus final operator, largest: {operator_error:.1e}")
print(f"error fall on halving V, exchange: {ratio_J:.2f}")
print(f"error fall on halving V, potential: {ratio_W:.2f}")
print(f"symmetric point, fall of exact J on halving V: {fall_J:.3f}")
print(f"symmetric point, fall of exact W on halving V: {fall_W:.2f}")
print(f"exact J, ratio of singular values: {sv_sym[1] / sv_sym[0]:.1e}")
print(f"det J at unequal energies, commutator: {det_measured:.4e}")
print(f"det J at unequal energies, formula: {det_formula:.4e}")
print(f"charge-state weight, exact: {weight:.4e}")
print(f"charge-state weight, second order: {weight_formula:.4e}")
print(f"two-level dot, ratio of singular values of J: {sv_two[1] / sv_two[0]:.4f}")
print("WORKED EXAMPLE")
print(f"U = {U:.2f} meV, Gamma_L = {gL:.2f} meV, Gamma_R = {gR:.2f} meV")
print(f"T = {temp:.2f} K, kT = {kT:.5f} meV")
print("symmetric point, density times J (dimensionless):")
print(f"  LL {j[0, 0]:.5f}  LR {j[0, 1]:.5f}  RR {j[1, 1]:.5f}")
print(f"  eigenvalues: {eig[1]:.5f} and {abs(eig[0]):.1e}")
print(f"  coupled mode (L, R): {mode[0]:.4f}, {mode[1]:.4f}")
print("gate settings: traces of density times J and W, and W/J")
for level in (-1.4, -1.0, -0.6):
    jj, ww = formula([0, 0], v, level, U)
    tj, tw = np.trace(jj), np.trace(ww)
    assert abs(tw / tj - (2 * level + U) / (4 * U)) < 1e-12
    print(f"  ed = {level:.1f} meV: J {tj:.5f}, W {tw + 0.0:.5f}, W/J {tw / tj + 0.0:.4f}")

print("NEGLECTED EFFECTS AT THE SYMMETRIC POINT")
leave = quad(lambda x: 1 / (x - ed)**2, 0, np.inf)[0]
enter = quad(lambda x: 1 / (ed + U - x)**2, -np.inf, 0)[0]
fluct = (gL + gR) / (2 * np.pi) * (leave + enter)
assert abs(fluct - eig[1] / 2) < 1e-8
print(f"charge-fluctuation weight, lowest order: {fluct:.4f}")
jt, wt = formula([kT, kT], v, ed, U)
off_shell = np.trace(wt) / np.trace(jt)
assert abs(off_shell / (-kT / (2 * U)) - 1) < 0.01
print(f"W/J for electrons kT above the Fermi level: {off_shell:.5f}")
cut = min(-ed, ed + U)
log_num = quad(lambda x: np.tanh(x / (2 * kT)) / x, 0, cut, limit=200)[0]
prefactor = 2 * np.exp(np.euler_gamma) / np.pi
assert abs(log_num - np.log(prefactor * cut / kT)) < 1e-6
T_one = prefactor * cut * np.exp(-1 / eig[1]) * 1e-3 * const.e / const.k
print(f"cutoff D = {cut:.2f} meV, thermal logarithm: {log_num:.3f}")
print(f"first Kondo correction to J, relative: {eig[1] * log_num:.3f}")
print(f"temperature where that correction reaches 1: {T_one * 1e3:.2f} mK")
spacing, hund = 0.5, 0.1
j2, w2 = second_level(v * np.array([1, -1]), ed + spacing, U, hund)
eig_two = np.linalg.eigvalsh(j + j2)
w_two = np.linalg.eigvalsh(w + w2)
print(f"second level: spacing {spacing:.2f} meV, Hund exchange {hund:.2f} meV")
print("  same coupling strengths, opposite sign on the right")
print(f"  eigenvalues of density times J: {eig_two[1]:.5f}, {eig_two[0]:.5f}")
print(f"  largest potential scattering: {w_two[0]:.5f}")
print(f"  its ratio to the exchange of the first level: {w_two[0] / eig[1]:.4f}")
print("finished without a failed check")
```

Output:

```
SMALL TEST MODELS (arbitrary energy units)
generator condition, largest error: 2.8e-17
commutator minus final operator, largest: 6.9e-18
error fall on halving V, exchange: 15.72
error fall on halving V, potential: 15.60
symmetric point, fall of exact J on halving V: 3.978
symmetric point, fall of exact W on halving V: 15.78
exact J, ratio of singular values: 3.3e-15
det J at unequal energies, commutator: -9.2173e-06
det J at unequal energies, formula: -9.2173e-06
charge-state weight, exact: 1.3293e-03
charge-state weight, second order: 1.3271e-03
two-level dot, ratio of singular values of J: 0.0156
WORKED EXAMPLE
U = 2.00 meV, Gamma_L = 0.15 meV, Gamma_R = 0.05 meV
T = 0.30 K, kT = 0.02585 meV
symmetric point, density times J (dimensionless):
  LL 0.09549  LR 0.05513  RR 0.03183
  eigenvalues: 0.12732 and 3.5e-18
  coupled mode (L, R): 0.8660, 0.5000
gate settings: traces of density times J and W, and W/J
  ed = -1.4 meV: J 0.15158, W -0.01516, W/J -0.1000
  ed = -1.0 meV: J 0.12732, W 0.00000, W/J 0.0000
  ed = -0.6 meV: J 0.15158, W 0.01516, W/J 0.1000
NEGLECTED EFFECTS AT THE SYMMETRIC POINT
charge-fluctuation weight, lowest order: 0.0637
W/J for electrons kT above the Fermi level: -0.00646
cutoff D = 1.00 meV, thermal logarithm: 3.781
first Kondo correction to J, relative: 0.481
temperature where that correction reaches 1: 5.11 mK
second level: spacing 0.50 meV, Hund exchange 0.10 meV
  same coupling strengths, opposite sign on the right
  eigenvalues of density times J: 0.12698, -0.00103
  largest potential scattering: -0.02124
  its ratio to the exchange of the first level: -0.1668
finished without a failed check
```
